# Low-frequency three-omega response of a heater of finite width

I want the thermal conductivity $k$ of a substrate from the third-harmonic voltage of a metal line on its surface. The line has half-width $b$ and length $l$. The substrate is an isotropic half-space with diffusivity $D$.

My premises:

- The line has no heat capacity, and its contact to the substrate has no thermal resistance.
- Heat enters the substrate uniformly over the width $2b$. The rest of the surface is adiabatic.
- Heat flows in the plane perpendicular to the line, so end effects are left out.
- The current is $I_0\cos\omega t$, with $\omega$ its angular frequency. Oscillating temperatures are written $\mathrm{Re}[\Theta e^{2i\omega t}]$.
- Temperature oscillations change the line resistance by a small fraction, and I keep first order in that change.

## Problem 1. From current to heat, and from temperature to voltage

Find the amplitude $P$ of the oscillating power, and the third-harmonic voltage produced by a width-averaged temperature amplitude $\Theta$. The line has resistance $R$ at its mean operating temperature, and $R'=dR/dT$.

**Solution.** To zeroth order in the resistance change, the power is

$$I_0^2R\cos^2\omega t=\frac{I_0^2R}{2}\,(1+\cos 2\omega t),$$

so the part at $2\omega$ has amplitude

$$P=\frac{I_0^2R}{2}.$$

The line acts as parallel filaments along its length. To first order, the change in its resistance is therefore set by the temperature averaged over the width:

$$R(t)=R+R'\,\mathrm{Re}[\Theta e^{2i\omega t}].$$

I multiply by the current and use

$$\cos\omega t\;\mathrm{Re}[\Theta e^{2i\omega t}]=\tfrac12\mathrm{Re}[\Theta e^{3i\omega t}]+\tfrac12\mathrm{Re}[\Theta e^{i\omega t}].$$

The third harmonic is $\mathrm{Re}[V_3e^{3i\omega t}]$ with

$$V_3=\tfrac12 I_0R'\,\Theta .$$

Here $V_3$ is a peak amplitude, as is $I_0$. Its real part is in phase with $\cos 3\omega t$.

## Problem 2. A line source of zero width

Let the whole power amplitude $P$ enter along a line of zero width on the surface. Find $\Theta(r)$ at distance $r$ from it.

**Solution.** The diffusion equation $\partial_tT=D\nabla^2T$ becomes

$$\Theta''+\frac{\Theta'}{r}=q^2\Theta,\qquad q^2=\frac{2i\omega}{D},\qquad q=e^{i\pi/4}\sqrt{\frac{2\omega}{D}} .$$

With $\mathrm{Re}\,q>0$, the solution that decays at large $r$ is $A\,K_0(qr)$, where $K_0$ is the modified Bessel function. It depends on $r$ alone, so no heat crosses the free surface.

The constant $A$ follows from the heat through a small half-cylinder of area $\pi rl$. Since $K_0'(z)=-K_1(z)$ and $zK_1(z)\to1$ as $z\to0$,

$$P=\lim_{r\to0}\left[-k\,\pi r l\,\Theta'(r)\right]=\pi lk\,A .$$

Hence

$$\Theta(r)=\frac{P}{\pi lk}\,K_0(qr).$$

The area is that of a half-cylinder, which is why the denominator holds $\pi$ and not $2\pi$.

## Problem 3. Spreading the source over the width

Find the width-averaged temperature when $P$ is spread uniformly over $-b<x<b$.

**Solution.** A strip $dx'$ carries the power $P\,dx'/(2b)$. I add the contributions of all strips and average over the position $x$:

$$\Theta=\frac{P}{\pi lk}\,\frac{1}{4b^2}\int_{-b}^{b}\!\!\int_{-b}^{b}K_0(q|x-x'|)\,dx\,dx'.$$

The integrand depends on the separation alone. I write $|x-x'|=2bw$ with $0<w<1$. For two independent, uniformly distributed points, $w$ has the density $2(1-w)$. The double integral reduces to

$$\Theta=\frac{P}{\pi lk}\int_0^1 2(1-w)\,K_0(2qbw)\,dw .$$

This holds at every frequency under the premises above. For the next step I need one average:

$$\langle\ln w\rangle=\int_0^12(1-w)\ln w\,dw=2\left(-1+\tfrac14\right)=-\tfrac32 .$$

## Problem 4. The low-frequency limit and its first correction

Define the thermal length $\lambda=1/|q|=\sqrt{D/(2\omega)}$ and $s=b/\lambda$. Find $\Theta$ for $s\ll1$, the rule that gives $k$, and the leading error of that rule.

**Solution.** For small $z$, with Euler's constant $\gamma_E$,

$$K_0(z)=L+\frac{z^2}{4}(1+L)+O(z^4\ln z),\qquad L=-\ln\frac z2-\gamma_E .$$

With $z=2qbw$, the leading term is $L=-\ln(qb)-\ln w-\gamma_E$. Its average over $w$ is $-\ln(qb)+\tfrac32-\gamma_E$. The logarithm splits as

$$\ln(qb)=\tfrac12\ln\frac{2\omega b^2}{D}+\frac{i\pi}{4},$$

which gives the result:

$$\boxed{\;\Theta\simeq\frac{P}{\pi lk}\left[-\frac12\ln\frac{2\omega b^2}{D}+\frac32-\gamma_E-\frac{i\pi}{4}\right]\;}$$

The half-width and the diffusivity enter the real part as an offset. They drop out of the slope:

$$\frac{d\,\mathrm{Re}\,\Theta}{d\ln\omega}=-\frac{P}{2\pi lk}
\quad\Longrightarrow\quad
k=-\frac{P}{2\pi l}\left(\frac{d\,\mathrm{Re}\,\Theta}{d\ln\omega}\right)^{-1}.$$

The imaginary part gives $k$ a second time, from a single frequency: $\mathrm{Im}\,\Theta=-P/(4lk)$.

For the correction I need $\langle w^2\rangle=\tfrac16$ and $\langle w^2\ln w\rangle=-\tfrac{7}{72}$. With $q^2b^2=is^2$, the next term in the bracket is

$$\frac{is^2}{6}\left[\frac{19}{12}-\gamma_E-\ln s-\frac{i\pi}{4}\right].$$

Its real part is $\pi s^2/24$. Between two frequencies with $s_1<s_2$, the real part of the bracket therefore changes by

$$-\frac12\ln\frac{\omega_2}{\omega_1}+\frac{\pi}{24}(s_2^2-s_1^2).$$

The measured slope is slightly too shallow, and the slope rule overestimates $k$ by the fraction

$$\varepsilon\simeq\frac{\pi}{12}\,\frac{s_2^2-s_1^2}{\ln(\omega_2/\omega_1)} .$$

## Problem 5. A gold line on borosilicate interposer glass

I model a gold line on borosilicate interposer glass by the premises above. The dimensions and electrical readings are invented for this problem, so the resulting $k$ and $D$ belong to the model and are not measured properties of a glass.

| Quantity | Value |
|---|---|
| half-width $b$ | 2 µm |
| length $l$ | 2 mm |
| glass thickness $d$ | 500 µm |
| line resistance $R$ | 60 Ω |
| calibration slope $R'$ | 0.2 Ω/K |
| current amplitude $I_0$ | 10 mA |
| $\mathrm{Re}\,V_3$ at $f_1=$ 10 Hz | 1.952 mV |
| $\mathrm{Re}\,V_3$ at $f_2=$ 100 Hz | 1.453 mV |
| $\mathrm{Im}\,V_3$ at $f_1$ | −0.341 mV |

Here $f=\omega/(2\pi)$ is the frequency of the current. Find $k$ and $D$, and test the premises.

**Solution.** *Conductivity.* The power amplitude is $P=I_0^2R/2=$ 3 mW. From $\Theta=2V_3/(I_0R')$, the in-phase temperature amplitudes are 1.952 K at $f_1$ and 1.453 K at $f_2$. The slope is

$$\frac{\mathrm{Re}\,\Theta_2-\mathrm{Re}\,\Theta_1}{\ln(f_2/f_1)}$$

and equals −0.217 K per unit of $\ln\omega$. The slope rule gives

$k=$ **1.10 W/(m K)**.

The out-of-phase reading gives $k=-I_0R'P/(8l\,\mathrm{Im}\,V_3)=$ 1.10 W/(m K). The two values agree within one percent.

*Diffusivity.* Let $B=\pi lk\,\mathrm{Re}\,\Theta_1/P$ be the real part of the bracket at $f_1$. Its value is 4.50. Solving the boxed result for $D$ gives

$$D=2\omega_1b^2\,e^{2B-3+2\gamma_E},$$

or $D=$ 6.48 × 10⁻⁷ m²/s. At fixed $\mathrm{Re}\,\Theta_1$ and $P$, $B$ is proportional to $k$, so $\partial\ln D/\partial\ln k=2B=$ 9.01. A small relative error in $k$ reaches $D$ multiplied by this factor.

*Premises.* The thermal length is 71.8 µm at $f_1$ and 22.7 µm at $f_2$.

- **Narrow line:** $s$ is 0.0279 at $f_1$ and 0.0881 at $f_2$. The fractional overestimate of $k$ is $\varepsilon=$ 7.9 × 10⁻⁴.
- **Thick glass:** at depth $d$ and frequency $f_1$, $|K_0(qd)|=$ 0.0034, less than a hundredth of $B$.
- **Long line:** $l$ exceeds the thermal length at $f_1$ by a factor of 27.9.
- **Small resistance change:** $R'\,\mathrm{Re}\,\Theta_1/R=$ 0.0065.

*Return to the full integral.* I put the extracted $k$ and $D$ into the integral of Problem 3, without the low-frequency expansion, and convert to voltage:

| Signal | Reading (mV) | Full integral (mV) |
|---|---|---|
| $\mathrm{Re}\,V_3$ at $f_1$ | 1.952 | 1.952 |
| $\mathrm{Re}\,V_3$ at $f_2$ | 1.453 | 1.453 |
| $\mathrm{Im}\,V_3$ at $f_1$ | −0.341 | −0.3402 |

The in-phase values agree within a tenth of a percent, and the out-of-phase value within half a percent.

*A contact resistance.* Suppose I drop the premise of perfect contact and put a thermal resistance $\rho$, per unit area, between line and glass. With uniform flux $P/(2bl)$, it adds $P\rho/(2bl)$ to $\Theta$. This term is real and independent of frequency, so both routes to $k$ keep their value. The offset does change: $B$ rises by $\pi k\rho/(2b)$, and the diffusivity inferred without allowing for the contact is too large by the factor $e^{\pi k\rho/b}$. In this model the slope separates the conductivity of the glass from the resistance of its contact.